Suppose that a program for the electron self-energy keeps, beyond the Hartree term, only the diagram of second order in the repulsion \(U\), evaluated with noninteracting propagators at half filling, in which the Hartree shift \(U/2\) cancels the chemical potential, and that it is checked against exact diagonalization of the half-filled Hubbard dimer. At zero temperature the two agree for weak repulsion, and they still agree when \(U\) is many times the hopping \(t\). Without an explanation, this agreement looks like evidence that second-order perturbation theory can be trusted at strong coupling. It is no such evidence. In this model the terms beyond second order vanish, so the comparison cannot reveal that they were left out.

The result behind this is

\[
\Sigma_b(\omega)=\frac{U^2/4}{\omega-3t},\qquad
\Sigma_a(\omega)=\frac{U^2/4}{\omega+3t}
\]

for the bonding and antibonding orbitals. It is derived below twice: from the exact eigenstates, and from perturbation theory with a proof that the series stops.

## Model and conventions

Two sites share two electrons on average. With \(\hbar=1\), \(t>0\) and real \(U\) of either sign,

\[
K=-t\sum_\sigma(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma})
+U\sum_i n_{i\uparrow}n_{i\downarrow}-\mu N,\qquad \mu=\frac U2 .
\]

The chemical potential is included in \(K\), so frequencies are measured from \(\mu\). The orbitals

\[
b_\sigma=\frac{c_{1\sigma}+c_{2\sigma}}{\sqrt2},\qquad
a_\sigma=\frac{c_{1\sigma}-c_{2\sigma}}{\sqrt2}
\]

have hopping energies \(-t\) and \(+t\). At zero temperature, with ground state \(|\Psi\rangle\) of energy \(K_0\), the spin-up Green function is

\[
G_{ij}(\tau)=-\langle T c_i(\tau)c_j^\dagger(0)\rangle,\quad
c_i(\tau)=e^{K\tau}c_ie^{-K\tau},\quad
G_{ij}(i\nu)=\int_{-\infty}^{\infty}\!d\tau\,e^{i\nu\tau}G_{ij}(\tau).
\]

Inserting eigenstates of \(K\) between the operators and integrating each exponential gives, with \(i\nu\to\omega\),

\[
G_{ij}(\omega)=\sum_n\frac{\langle\Psi|c_i|n\rangle\langle n|c_j^\dagger|\Psi\rangle}{\omega-(K_n-K_0)}
+\sum_m\frac{\langle\Psi|c_j^\dagger|m\rangle\langle m|c_i|\Psi\rangle}{\omega-(K_0-K_m)} .
\]

The first sum describes addition of an electron, the second removal.

The full self-energy contains the Hartree term \(U\langle n_{i\downarrow}\rangle\). The ground state found below is a singlet with two electrons and is symmetric under exchange of the sites, so this density is \(\tfrac12\) and the Hartree term is \(U/2\). It cancels \(\mu\) in the Dyson equation. The remaining correlation self-energy \(\Sigma\) is therefore defined by

\[
G_b^{-1}=\omega+t-\Sigma_b,\qquad G_a^{-1}=\omega-t-\Sigma_a .
\]

## First derivation: exact eigenstates

**Energies.** Let \(N_\sigma=n_{b\sigma}+n_{a\sigma}\) and \(X_\sigma=b_\sigma^\dagger a_\sigma+a_\sigma^\dagger b_\sigma\). Inverting the orbital definitions gives \(n_{1\sigma}=\tfrac12(N_\sigma+X_\sigma)\) and \(n_{2\sigma}=\tfrac12(N_\sigma-X_\sigma)\). The terms linear in \(X\) cancel in the sum over sites:

\[
U\sum_i n_{i\uparrow}n_{i\downarrow}=\frac U2\left(N_\uparrow N_\downarrow+X_\uparrow X_\downarrow\right).
\]

The operator \(X_\sigma\) moves a single electron of spin \(\sigma\) to the other orbital. It gives zero when that spin species is absent or fills both orbitals.

With one electron, the interaction vanishes and \(K=\mp t-U/2\). With three electrons, one spin species is full, so \(X_\uparrow X_\downarrow\) gives zero and the interaction is \(U\). If \(b\) holds one electron and \(a\) two, the hopping energy is \(-t+2t=t\), so \(K=t+U-3U/2=t-U/2\). If \(b\) holds two and \(a\) one, \(K=-t-U/2\).

With one electron of each spin, \(X_\uparrow X_\downarrow\) exchanges \(|bb\rangle=b_\uparrow^\dagger b_\downarrow^\dagger|{\rm vac}\rangle\) and \(|aa\rangle=a_\uparrow^\dagger a_\downarrow^\dagger|{\rm vac}\rangle\). Since \(\mu N=U\), the matrix of \(K\) in this pair of states is

\[
-\frac U2\begin{pmatrix}1&0\\0&1\end{pmatrix}+M,\qquad
M=\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix}.
\]

Because \(M^2=(4t^2+U^2/4)\) times the unit matrix, its eigenvalues are \(\pm C/2\) with

\[
C=\sqrt{U^2+16t^2},\qquad K_0=-\frac{U+C}{2}.
\]

The other two-electron states have one electron in each orbital. For opposite spins, \(X_\uparrow X_\downarrow\) exchanges the two arrangements and has eigenvalues \(\pm1\), so the interaction energies are \(U\) and \(0\). For parallel spins the interaction energy is \(0\). Subtracting \(\mu N=U\) leaves \(K=0\) and \(K=-U\). The empty and the full dimer also have \(K=0\).

The state at \(K_0\) lies below all of these. It is below the lowest one- and three-electron states by \(C/2-t\ge t\), below \(K=0\) by \((C+U)/2\), and below \(K=-U\) by \((C-U)/2\). The last two are positive because \(C>|U|\). The ground state is thus unique for every real \(U\).

**Weights.** The projector onto the lower eigenvector of \(M\) is \(\tfrac12(1-2M/C)\), since this gives 1 for eigenvalue \(-C/2\) and 0 for \(+C/2\). Its diagonal elements are the probabilities of the two configurations:

\[
P_{bb}=\frac12\left(1+\frac{4t}{C}\right),\qquad
P_{aa}=\frac12\left(1-\frac{4t}{C}\right).
\]

**Green function.** Removing \(b_\uparrow\) is possible from \(|bb\rangle\) alone and leaves one \(b_\downarrow\) electron. The pole is at

\[
K_0-\left(-t-\frac U2\right)=t-\frac C2 .
\]

Adding \(b_\uparrow\) is possible to \(|aa\rangle\) alone, since in \(|bb\rangle\) the place is taken. The final state has \(K=t-U/2\), so the pole is at

\[
\left(t-\frac U2\right)-K_0=t+\frac C2 .
\]

The corresponding operations with \(a_\uparrow\) lead to states orthogonal to these, so \(G\) has no element between \(b\) and \(a\). Therefore

\[
G_b=\frac{P_{bb}}{\omega-t+C/2}+\frac{P_{aa}}{\omega-t-C/2}.
\]

Over the common denominator, with \(P_{bb}+P_{aa}=1\) and \(P_{bb}-P_{aa}=4t/C\), the numerator is

\[
(\omega-t)-\frac C2\,\frac{4t}{C}=\omega-3t .
\]

The denominator is

\[
(\omega-t)^2-\frac{C^2}{4}=\omega^2-2t\omega-3t^2-\frac{U^2}{4}
=(\omega+t)(\omega-3t)-\frac{U^2}{4}.
\]

Hence

\[
G_b=\frac{\omega-3t}{(\omega+t)(\omega-3t)-U^2/4},\qquad
G_b^{-1}=\omega+t-\frac{U^2/4}{\omega-3t},
\]

and comparison with the Dyson equation gives \(\Sigma_b\).

For the antibonding orbital, removal from \(|aa\rangle\) has weight \(P_{aa}\) and pole \(K_0-(t-U/2)=-t-C/2\). Addition to \(|bb\rangle\) has weight \(P_{bb}\) and pole \((-t-U/2)-K_0=-t+C/2\). These are the poles of \(G_b\) with reversed sign and the same weights, so \(G_a(\omega)=-G_b(-\omega)\). It follows that

\[
G_a^{-1}(\omega)=-\left[-\omega+t-\frac{U^2/4}{-\omega-3t}\right]
=\omega-t-\frac{U^2/4}{\omega+3t},
\]

which gives \(\Sigma_a\).

**Meaning and limits.** The pole of \(\Sigma_b\) is the zero of \(G_b\) at \(3t\), between its two poles. For small \(U\), \(C\simeq4t+U^2/(8t)\). The main pole of \(G_b\) then tends to \(-t\), and the second tends to \(3t\) with weight \(P_{aa}\simeq U^2/(64t^2)\). For large \(|U|\), \(C\to|U|\), and the poles approach \(t\pm|U|/2\) with nearly equal weights.

The lowest addition energy of the dimer is \(C/2-t\) and the highest removal energy is \(t-C/2\). The gap between them is \(C-2t\), compared with \(2t\) when \(\Sigma\) is set to zero, which is the Hartree-Fock solution restricted to density \(\tfrac12\) on each site and spin.

In the site basis,

\[
\Sigma_{11}=\frac{\Sigma_b+\Sigma_a}{2}=\frac{U^2}{4}\frac{\omega}{\omega^2-9t^2},\qquad
\Sigma_{12}=\frac{\Sigma_b-\Sigma_a}{2}=\frac{U^2}{4}\frac{3t}{\omega^2-9t^2}.
\]

As \(t\to0\) at fixed nonzero \(\omega\), the nonlocal part vanishes and the local part becomes \(U^2/(4\omega)\).

## Second derivation: a series that stops

**The second-order term.** Let \(\delta n_{i\sigma}=n_{i\sigma}-\tfrac12\). At \(\mu=U/2\),

\[
Un_{i\uparrow}n_{i\downarrow}-\frac U2(n_{i\uparrow}+n_{i\downarrow})
=U\,\delta n_{i\uparrow}\delta n_{i\downarrow}-\frac U4 .
\]

Apart from a constant, \(K\) is the hopping term plus \(V=U\sum_i\delta n_{i\uparrow}\delta n_{i\downarrow}\). The unperturbed ground state is \(|bb\rangle\), with density \(\tfrac12\) per site and spin. Long evolution in imaginary time projects it onto \(|\Psi\rangle\), because the overlap is nonzero: \(P_{bb}>\tfrac12\).

Expand the time-ordered exponential of \(-\int V\,d\tau\). The first-order term of \(G\) contains the factor \(\langle\delta n_{l\downarrow}\rangle_0=0\) and vanishes. The second-order term has a prefactor \(\tfrac12(-1)^2\) and two vertices, \((l,\tau_1)\) and \((m,\tau_2)\). Wick's theorem, valid for the noninteracting reference state, splits the averages into pairs. Pairings within one \(\delta n\) are cancelled by the subtracted \(\tfrac12\). Pairings that leave the external operators unconnected to the vertices are cancelled by the normalization. The spin-up line can visit the vertices in two orders, which are equal after relabelling and cancel the factor \(\tfrac12\).

Each pair \(\langle Tc\,c^\dagger\rangle_0\) equals \(-G^0\). For spin up, the connected part is

\[
-\langle Tc_i\,c_l^\dagger c_l\,c_m^\dagger c_m\,c_j^\dagger\rangle_0
\to-(-1)^3G^0_{il}G^0_{lm}G^0_{mj}=G^0_{il}G^0_{lm}G^0_{mj}.
\]

For spin down, with \(\tau_{12}=\tau_1-\tau_2\), the inner pair \(c_lc_m^\dagger\) gives \(-G^0_{lm}(\tau_{12})\). The outer pair is in reversed order, and its exchange sign turns it into \(+G^0_{ml}(-\tau_{12})\):

\[
\langle T\delta n_{l\downarrow}(\tau_1)\delta n_{m\downarrow}(\tau_2)\rangle_0
=-G^0_{lm}(\tau_{12})\,G^0_{ml}(-\tau_{12}).
\]

Since the first-order term is zero, the second-order term of the Dyson series is \(G^0\Sigma^{(2)}G^0\). Comparison gives

\[
\Sigma^{(2)}_{lm}(\tau)=-U^2\left[G^0_{lm}(\tau)\right]^2G^0_{ml}(-\tau).
\]

The bonding orbital is full and the antibonding one empty. For \(\tau>0\) this means \(G^0_b=0\) and \(G^0_a=-e^{-t\tau}\). For \(\tau<0\) it means \(G^0_b=e^{t\tau}\) and \(G^0_a=0\). With \(G^0_{11}=\tfrac12(G^0_b+G^0_a)\) and \(G^0_{12}=\tfrac12(G^0_b-G^0_a)\),

\[
\begin{aligned}
\tau>0:&\quad G^0_{11}=-\tfrac12e^{-t\tau},\quad G^0_{12}=+\tfrac12e^{-t\tau},\\
\tau<0:&\quad G^0_{11}=G^0_{12}=\tfrac12e^{t\tau}.
\end{aligned}
\]

For \(\tau>0\) the squared factor is \(\tfrac14e^{-2t\tau}\) and the reversed one is \(\tfrac12e^{-t\tau}\) for both elements. For \(\tau<0\) the squared factor is \(\tfrac14e^{2t\tau}\), and the reversed one is \(-\tfrac12e^{t\tau}\) for the element 11 and \(+\tfrac12e^{t\tau}\) for 12. Thus

\[
\begin{aligned}
\tau>0:&\quad \Sigma^{(2)}_{11}=\Sigma^{(2)}_{12}=-\tfrac{U^2}{8}e^{-3t\tau},\\
\tau<0:&\quad \Sigma^{(2)}_{11}=-\Sigma^{(2)}_{12}=\tfrac{U^2}{8}e^{3t\tau}.
\end{aligned}
\]

The sum \(\Sigma_{11}+\Sigma_{12}=\Sigma_b\) survives for \(\tau>0\) and the difference \(\Sigma_{11}-\Sigma_{12}=\Sigma_a\) for \(\tau<0\):

\[
\Sigma_b^{(2)}(i\nu)=-\frac{U^2}{4}\int_0^\infty\!d\tau\,e^{(i\nu-3t)\tau}=\frac{U^2/4}{i\nu-3t},
\]
\[
\Sigma_a^{(2)}(i\nu)=\frac{U^2}{4}\int_{-\infty}^0\!d\tau\,e^{(i\nu+3t)\tau}=\frac{U^2/4}{i\nu+3t}.
\]

The energy \(3t\) is that of two electrons in \(a\) and a hole in \(b\): \(2t-(-t)\).

**Why nothing follows.** The exact ground state is a combination of \(|bb\rangle\) and \(|aa\rangle\), so \(G_b\) has one removal pole and one addition pole. Call them \(p_1,p_2\), with weights \(W_1+W_2=1\) because \(\{b_\uparrow,b_\uparrow^\dagger\}=1\). Define the moments \(m_k=W_1p_1^k+W_2p_2^k\). Then

\[
G_b=\frac{\omega-z_0}{(\omega-p_1)(\omega-p_2)},\qquad
z_0=W_1p_2+W_2p_1=p_1+p_2-m_1 .
\]

Each pole satisfies \(p^2=(p_1+p_2)p-p_1p_2\), so averaging gives \(m_2=(p_1+p_2)m_1-p_1p_2\). Hence \(m_1z_0-p_1p_2=m_2-m_1^2\), and division of the polynomials yields

\[
G_b^{-1}=\omega-m_1-\frac{m_2-m_1^2}{\omega-z_0}.
\]

Three numbers are needed, and none requires the weights of the ground state. A commutator with \(K\) multiplies each amplitude in the eigenstate sum by its pole energy, so

\[
m_1=\langle\{[b_\uparrow,K],b_\uparrow^\dagger\}\rangle,\qquad
m_2=\langle\{[b_\uparrow,K],[b_\uparrow,K]^\dagger\}\rangle .
\]

From \([c_{i\uparrow},n_{i\uparrow}]=c_{i\uparrow}\),

\[
[b_\uparrow,K]=-t\,b_\uparrow+UF,\qquad
F=\frac1{\sqrt2}\sum_i\delta n_{i\downarrow}c_{i\uparrow}.
\]

The anticommutator \(\{F,b_\uparrow^\dagger\}=\tfrac12\sum_i\delta n_{i\downarrow}\) has zero average at density \(\tfrac12\). Moreover \(\{F,F^\dagger\}=\tfrac12\sum_i\delta n_{i\downarrow}^2=\tfrac14\), since \(\delta n=\pm\tfrac12\). So

\[
m_1=-t,\qquad m_2=t^2+\frac{U^2}{4},\qquad m_2-m_1^2=\frac{U^2}{4}.
\]

In the sum of the two poles the ground-state energy cancels:

\[
p_1+p_2=\left[K_0-\left(-t-\tfrac U2\right)\right]+\left[\left(t-\tfrac U2\right)-K_0\right]=2t .
\]

Therefore \(z_0=2t-(-t)=3t\) for every \(U\), and \(\Sigma_b=(U^2/4)/(\omega-3t)\) is \(U^2\) times a function free of \(U\). It equals \(\Sigma_b^{(2)}\), and all other orders vanish. For \(a\), the first moment is \(+t\), the strength is again \(U^2/4\), and the poles sum to \(-2t\), so \(z_0=-3t\). The Green function itself does contain higher powers of \(U^2\), because the Dyson equation inverts \(\omega+t-\Sigma_b\).

## A numerical case

Take the round model parameters \(t=0.15\) Ry and \(U=0.8\) Ry. Then \(C=\sqrt{0.64+0.36}=1\) Ry, \(P_{bb}=(1+0.6)/2=0.8\) and \(P_{aa}=0.2\). The poles of \(G_b\) are \(0.15\mp0.5\), that is \(-0.35\) and \(0.65\) Ry. The moments are

\[
\begin{aligned}
m_1&=0.8(-0.35)+0.2(0.65)=-0.15\ {\rm Ry},\\
m_2&=0.8(0.1225)+0.2(0.4225)=0.1825\ {\rm Ry}^2 .
\end{aligned}
\]

The strength of \(\Sigma_b\) is \(0.1825-0.0225=0.16\) Ry², and its pole is at \(0.30+0.15=0.45\) Ry. At \(\omega=0.2i\) Ry,

\[
\Sigma_b=\frac{0.16}{-0.45+0.2i}=-0.297-0.132i\ {\rm Ry}.
\]

Inversion of the exact Green function and quadrature of the second-order expression give the same value in the numerical check. The ratio \(4\Sigma_b/U^2\) at this frequency is \(-1.856-0.825i\) Ry⁻¹ for \(U=0.1\), \(0.8\) and \(3.0\) Ry alike. The gap is \(1-0.3=0.7\) Ry, or 9.52 eV, against 0.3 Ry in the restricted Hartree-Fock solution with \(\Sigma=0\).

## What each derivation assumes

Both derivations assume zero temperature, \(t>0\), equivalent sites and \(\mu=U/2\). Both use the fact that the ground state lies in the space of \(|bb\rangle\) and \(|aa\rangle\), which was established by comparing energies.

The first needs the ground-state energy and weights. It uses neither a small parameter nor Wick's theorem, and it would give \(\Sigma\) even if the series did not stop. It does not show which diagrams produce the answer.

The second identifies the diagram, and for this it needs a noninteracting reference state and bare propagators with levels \(\mp t\), the Hartree shift having cancelled \(\mu\). Lines that keep \(\mu=U/2\) without the shift have levels \(\mp t-U/2\); for \(U>2t\) both orbitals are then full and the diagram is zero. Second order alone would leave the strong-coupling result unproved. The proof comes from the two-pole form, the density \(\tfrac12\), and one- and three-electron energies whose difference is free of \(U\).

Two changes of assumption show the limits of the result. If the bare lines in \(\Sigma^{(2)}\) are replaced by exact ones, the value at \(\omega=0.2i\) Ry becomes \(-0.039-0.022i\) Ry. Every exact line carries an energy of magnitude at least 0.35 Ry, and the three energies in the diagram add. The poles of this self-energy therefore lie at least 1.05 Ry from zero, and none can be at 0.45 Ry. Dressing the lines without adding further diagrams spoils the agreement.

If instead the exact Green function is taken at \(k_BT=0.1\) Ry, its inversion at the same complex frequency gives \(\Sigma_b=-0.130-0.544i\) Ry. The thermal average includes initial states other than \(|\Psi\rangle\), so the two-pole argument no longer applies.

Agreement on the half-filled dimer at zero temperature thus tests the sign, prefactor and frequency dependence of the second-order diagram with bare lines. With real hopping \(G^0_{lm}=G^0_{ml}\), so a wrong order of site indices in the reversed line goes unnoticed. It does not test the neglect of higher orders in a system where they are present.

## Table of computed values

```
hopping t: 0.150000 Ry
interaction U: 0.800000 Ry
C = sqrt(U^2+16t^2): 1.000000 Ry
ground energy E0 (without -mu N): -0.100000 Ry
weight of |bb>: 0.800000
weight of |aa>: 0.200000
density per site and spin: 0.500000
bonding pole: -0.350000 Ry, weight 0.800000
bonding pole: 0.650000 Ry, weight 0.200000
antibonding pole: -0.650000 Ry, weight 0.200000
antibonding pole: 0.350000 Ry, weight 0.800000
first moment of G_b: -0.150000 Ry
second moment of G_b: 0.182500 Ry^2
sum of the G_b poles: 0.300000 Ry
pole of Sigma_b: 0.450000 Ry
strength of Sigma_b: 0.160000 Ry^2
imaginary frequency nu (w = i nu): 0.200000 Ry
G_b(i nu), exact: 1.441996 -1.071102i 1/Ry
Sigma_b, exact inversion: -0.296907 -0.131959i Ry
Sigma_b, second order, bare lines: -0.296907 -0.131959i Ry
Sigma_b, closed formula: -0.296907 -0.131959i Ry
Sigma_a, exact inversion: 0.296907 -0.131959i Ry
Sigma_a, second order, bare lines: 0.296907 -0.131959i Ry
Sigma_a, closed formula: 0.296907 -0.131959i Ry
Sigma_11, exact: -0.000000 -0.131959i Ry
Sigma_12, exact: -0.296907 -0.000000i Ry
4 Sigma_b/U^2 at U = 0.1 Ry: -1.855670 -0.824742i 1/Ry
4 Sigma_b/U^2 at U = 0.8 Ry: -1.855670 -0.824742i 1/Ry
4 Sigma_b/U^2 at U = 3.0 Ry: -1.855670 -0.824742i 1/Ry
Sigma_b, second order, dressed lines: -0.039279 -0.022117i Ry
temperature kT of the thermal test: 0.100000 Ry
Sigma_b, exact at that kT: -0.130213 -0.544338i Ry
Hartree-Fock gap: 0.300000 Ry
exact gap: 0.700000 Ry
exact gap: 9.523985 eV
```
